# Polar-Optical Scattering at High Temperature: The Quasi-Elastic Limit and Mobility

**Q.** A polar-optical phonon changes a carrier's energy by \(\hbar\omega\). Why should a relaxation time exist at all?

**A.** In general the collision term has no single relaxation time that can be written down in advance. I start from the full linearized Boltzmann equation and ask what its solution becomes when \(kT\gg\hbar\omega\).

The model has non-degenerate carriers of charge magnitude \(e\) in one parabolic, isotropic band of mass \(m\), in a weak field. They couple without screening to one dispersionless longitudinal optical mode, which stays in equilibrium. With \(1/\epsilon_p=1/\epsilon_\infty-1/\epsilon_s\), the Fröhlich matrix element in a volume \(V\) is

\[
|M_q|^2=\frac{e^2\hbar\omega}{2\epsilon_0\epsilon_pVq^2},\qquad \mathbf q=\mathbf k'-\mathbf k ,
\]

and the golden rule gives the rate

\[
W(\mathbf k\to\mathbf k')=\frac{2\pi}{\hbar}|M_q|^2\big[N\delta(E'-E-\hbar\omega)+(N+1)\delta(E'-E+\hbar\omega)\big],
\]

with \(N=1/(e^{\hbar\omega/kT}-1)\). The first term is absorption, the second emission.

**Q.** And the Boltzmann equation?

**A.** Let a force \(F\) act along \(z\), and let \(\vartheta\) be the angle between \(\mathbf k\) and \(z\). Write

\[
f=f_0(1+\psi),\qquad \psi=\frac{F\,v\,\tau(E)\cos\vartheta}{kT},\qquad f_0\propto e^{-E/kT}.
\]

This defines \(\tau(E)\); it assumes nothing about the collisions beyond isotropy. To first order the drift term is \(Fv\cos\vartheta\,\partial f_0/\partial E=-Fv\cos\vartheta\,f_0/kT\). Since \(N+1=Ne^{\hbar\omega/kT}\), detailed balance holds: \(f_0(\mathbf k')W(\mathbf k'\to\mathbf k)=f_0(\mathbf k)W(\mathbf k\to\mathbf k')\). The collision term is therefore \(f_0\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')(\psi'-\psi)\). Equating the two and changing both signs,

\[
\frac{Fv\cos\vartheta}{kT}=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')(\psi-\psi').
\]

Averaging over the azimuth of \(\mathbf k'\) about \(\mathbf k\) replaces \(\cos\vartheta'\) by \(\cos\vartheta\cos\theta\), where \(\theta\) is the scattering angle. Dividing by the left side,

\[
1=\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')\Big[\tau(E)-\frac{v'}{v}\cos\theta\,\tau(E')\Big].
\]

The unknown appears at two different energies. That is your objection in mathematical form.

**Q.** Then do the angular integrals before making any approximation.

**A.** Put \(c=\cos\theta\), so that \(q^2=k^2+k'^2-2kk'c\). Then

\[
\int_{-1}^{1}\frac{dc}{q^2}=\frac{\Lambda}{kk'},\qquad \Lambda=\ln\frac{k+k'}{|k-k'|}.
\]

The state sum is \(V(4\pi^2)^{-1}\int k'^2dk'\,dc\), with \(k'^2dk'=(mk'/\hbar^2)dE'\). The total absorption rate is thus

\[
\frac{2\pi}{\hbar}\,\frac{e^2\hbar\omega}{2\epsilon_0\epsilon_p}\,\frac{mk'}{4\pi^2\hbar^2}\,\frac{N\Lambda}{kk'}
=\frac{e^2m\omega}{4\pi\epsilon_0\epsilon_p\hbar^2k}\,N\Lambda .
\]

Define the dimensionless energy and coupling

\[
y=\frac{E}{\hbar\omega},\qquad \alpha=\frac{e^2}{4\pi\epsilon_0\epsilon_p\hbar}\sqrt{\frac{m}{2\hbar\omega}} .
\]

Because \(\hbar k=\sqrt{2m\hbar\omega y}\), the prefactor becomes \(\alpha\omega/\sqrt y\), and the rate is \(\alpha\omega N\Lambda/\sqrt y\).

The return term carries the weight \((k'/k)c\). With \(a=k^2+k'^2\) and \(b=2kk'\), use \(c/(a-bc)=b^{-1}[a/(a-bc)-1]\):

\[
\int_{-1}^{1}\frac{c\,dc}{q^2}=\frac{a\Lambda}{2k^2k'^2}-\frac1{kk'} .
\]

Multiplying by \(kk'\), to match the normalization above, and by \(k'/k\) gives

\[
A=\frac{y+y'}{2y}\Lambda-\sqrt{\frac{y'}{y}} .
\]

Let a plus sign denote \(y'=y+1\) and a minus sign \(y'=y-1\). After multiplication by \(\sqrt y/(\alpha\omega)\), the Boltzmann equation is

\[
N[\Lambda_+\tau(y)-A_+\tau(y+1)]+(N+1)[\Lambda_-\tau(y)-A_-\tau(y-1)]=\frac{\sqrt y}{\alpha\omega},
\]

with no emission bracket for \(y<1\). Both angular kernels were tested against three-dimensional golden-rule integrals.

**Q.** When \(k'\) approaches \(k\), \(\Lambda\) diverges. How can that be a harmless elastic limit?

**A.** The divergence belongs to forward scattering, which barely changes the momentum. If the energy change is dropped, \(q^2=2k^2(1-c)\), and

\[
\frac{1-c}{q^2}=\frac1{2k^2}
\]

does not depend on angle. Its integral over \(c\) is \(1/k^2\), where the total rate had \(\Lambda/(kk')\). So \(\Lambda\) is replaced by 1, and the absorption and emission weights add:

\[
\frac1\tau=\frac{\alpha\omega(2N+1)}{\sqrt y}.
\]

The factor \(1/k^2\) times a density of states proportional to \(k\) makes the rate fall as \(1/k\). Hence \(\tau\propto E^{1/2}\).

**Q.** You set the energy change to zero inside a difference of large logarithms. A small change times a large logarithm may survive.

**A.** It has to be checked in the difference equation. Insert \(\tau\propto\sqrt y\) for \(y\gg1\). Since \(|y'-y|=1\),

\[
\Lambda_\pm=\ln\big(\sqrt y+\sqrt{y\pm1}\big)^2=\ln4y\pm\frac1{2y}+\dots
\]

The return term contains two products:

\[
\Big(1\pm\frac1{2y}\Big)\sqrt{1\pm\frac1y}=1\pm\frac1y+O(y^{-2}),\qquad
\sqrt{1\pm\frac1y}\,\sqrt{1\pm\frac1y}=1\pm\frac1y .
\]

Each bracket of the equation is therefore

\[
\tau(y)\Big[1\mp\frac{\ln4y-1}{y}+O\Big(\frac{\ln y}{y^2}\Big)\Big].
\]

A single channel does have an error of order \(\ln y/y\), as you feared. But absorption and emission have opposite signs and nearly equal weights. Their sum is

\[
\tau(y)\Big[2N+1+\frac{\ln4y-1}{y}+O\Big(\frac{N\ln y}{y^2}\Big)\Big].
\]

Let \(t=kT/\hbar\omega\). For thermal carriers \(y\sim t\) and \(N\sim t\), so the residual relative to \(2N+1\) is of order \(\ln t/t^2\). A small fractional energy change, \(y\gg1\), already makes the error of each channel small; the near balance between gain and loss of energy lowers it further, from order \(\ln t/t\) to order \(\ln t/t^2\).

Finally \(2N+1=\coth(1/2t)=2t+1/(6t)+\dots\), so the leading result is

\[
\tau(E)=\frac{\hbar}{2\alpha kT}\sqrt{\frac{E}{\hbar\omega}}
=\frac{2\sqrt2\,\pi\epsilon_0\epsilon_p\hbar^2}{e^2m^{1/2}kT}\,E^{1/2}.
\]

The second form follows from \(\alpha\sqrt{\hbar\omega}=e^2\sqrt{m/2}/(4\pi\epsilon_0\epsilon_p\hbar)\). The phonon energy has cancelled: the squared coupling is proportional to \(\hbar\omega\), and the number of phonons to \(kT/\hbar\omega\).

**Q.** Is this \(\tau\) the time between collisions?

**A.** No. The total scattering rate keeps the logarithm:

\[
\Gamma=\frac{\alpha\omega}{\sqrt y}\big[N\Lambda_++(N+1)\Lambda_-\big]\simeq\frac{\ln4y}{\tau}.
\]

At \(t=20\) and \(E=kT\) the ratio of the total rate to the elastic momentum rate \(\alpha\omega(2N+1)/\sqrt y\) is 4.381, and \(\ln80=4.382\). About four collisions occur in one momentum-relaxation time. The finite phonon energy cuts off the forward divergence of \(\Gamma\), while the leading momentum rate needs no cutoff.

**Q.** Does \(kT\gg\hbar\omega\) then give \(\tau\propto E^{1/2}\) for every carrier?

**A.** No. The expansion also required \(E\gg\hbar\omega\). A carrier with \(E<\hbar\omega\) cannot emit, and one absorption more than doubles its energy, however hot the crystal is. Consider \(y\to0\), where only absorption remains. There

\[
\Lambda_+=2\,\mathrm{arsinh}\sqrt y=2\sqrt y-\tfrac13y^{3/2}+\dots
\]

and, with \((y+y')/2y=1+1/2y\),

\[
A_+=\Big(\frac1{\sqrt y}+2\sqrt y-\frac{\sqrt y}6\Big)-\Big(\frac1{\sqrt y}+\frac{\sqrt y}2\Big)+\dots=\frac43\sqrt y+\dots
\]

Dividing the equation by \(2N\sqrt y\) gives

\[
\tau(0)=\frac1{2N\alpha\omega}+\frac23\,\tau(y=1).
\]

This is finite, whereas the square-root law gives zero. At \(t=20\), the solved \(\tau\) exceeds the law by a factor 7.12 at \(E=0.1\hbar\omega\) and 2.45 at \(E=\hbar\omega\). The excess is 3% at \(5\hbar\omega\), and at \(20\hbar\omega\) the solution lies 0.2% below the law. The logarithmic slope \(d\ln\tau/d\ln E\) near \(E=kT\) is 0.498.

The zero-energy formula can be followed by hand. At \(t=20\), \(N\simeq t-\tfrac12=19.5\), so \(1/2N=0.0256\). The law gives \(\alpha\omega\tau(1)=1/40\), which the factor 2.447 raises to 0.0612. Then \(0.0256+\tfrac23(0.0612)=0.0664\), the computed value of \(\alpha\omega\tau(0)\). The program takes both energies \(10^{-6}\hbar\omega\) higher, just above 0 and \(\hbar\omega\), and because \(\tau\) has a square-root cusp at each threshold this lowers the values by about \(\sqrt{10^{-6}}\), or 0.1%.

**Q.** If the law fails at the bottom of the band, why trust it for the mobility?

**A.** Because of the weights in the average. The drift velocity is \(\langle v\cos\vartheta\,\psi\rangle\), and \(\langle\cos^2\vartheta\rangle=1/3\) over angles, so

\[
v_d=\frac{F}{3kT}\langle v^2\tau\rangle=\frac{2F}{3mkT}\langle E\tau\rangle .
\]

With \(x=E/kT\), the thermal weight is \(x^{1/2}e^{-x}/\Gamma(3/2)\). Since \(\Gamma(5/2)=\tfrac32\Gamma(3/2)\) and \(F\) has magnitude \(e\) times the field,

\[
\mu=\frac em\,\frac{1}{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}\tau\,dx .
\]

Carriers with \(E\lesssim\hbar\omega\) occupy \(x\lesssim1/t\). Their \(\tau\) is of order \(1/(\alpha\omega t)\), so they contribute of order \(t^{-5/2}t^{-1}\) to the integral. The whole integral is of order \(t^{-1/2}\). Their share is of order \(t^{-3}\).

For the rest, \(\tau=\tau_T x^{1/2}\), where

\[
\tau_T=\tau(E=kT)=\frac1{2\alpha\omega\sqrt t}.
\]

The integral of \(x^2e^{-x}\) is 2 and \(\Gamma(5/2)=3\sqrt\pi/4\), which give a factor \(8/(3\sqrt\pi)\). Therefore

\[
\mu_\infty=\frac{4}{3\sqrt\pi}\,\frac{e}{m\alpha\omega}\sqrt{\frac{\hbar\omega}{kT}}
=\frac{16\sqrt{2\pi}\,\epsilon_0\epsilon_p\hbar^2}{3e\,m^{3/2}(kT)^{1/2}} .
\]

This is the Howarth–Sondheimer high-temperature mobility. At fixed energy \(\tau\) falls as \(1/T\), because there are more phonons. The typical carrier has \(\sqrt E\propto\sqrt T\), which returns half a power. The result \(T^{-1/2}\) requires \(m\) and \(\epsilon_p\) to be independent of temperature.

**Q.** How large is the error at finite temperature? An order of magnitude is not enough.

**A.** A variational bound gives the leading correction. Let \(\mathbf s=\sqrt y\,\hat{\mathbf k}\) and \(\mathbf u=\sqrt y\,\tau\hat{\mathbf k}\). The Boltzmann equation reads \(C\mathbf u=\mathbf s\), with \(C\mathbf u=\sum W(\mathbf u-\mathbf u')\). Define \((\mathbf g,\mathbf h)=\int dy\,\sqrt y\,e^{-y/t}\,\mathbf g\cdot\mathbf h\), averaged over directions. By detailed balance,

\[
(\mathbf g,C\mathbf h)=\tfrac12\Big(1,\sum W(\mathbf g-\mathbf g')\cdot(\mathbf h-\mathbf h')\Big),
\]

where 1 stands for unit weight. So \(C\) is symmetric and non-negative. The Cauchy–Schwarz inequality gives \((\mathbf s,\mathbf g)^2=(C\mathbf u,\mathbf g)^2\le(\mathbf u,C\mathbf u)(\mathbf g,C\mathbf g)\), hence

\[
(\mathbf s,\mathbf u)\ge\frac{(\mathbf s,\mathbf g)^2}{(\mathbf g,C\mathbf g)},\qquad
\mu=\frac em\,\frac{(\mathbf s,\mathbf u)}{t^{5/2}\Gamma(5/2)} .
\]

Choose \(\mathbf g=y\hat{\mathbf k}\), the square-root law. Then \((\mathbf s,\mathbf g)=\int y^2e^{-y/t}dy=2t^3\).

For the denominator, absorption and the reverse emission contribute equally, which removes the factor \(\tfrac12\) and leaves absorption alone. With \(y'=y+1\), \(R=\sqrt{yy'}\) and \(Q=y+y'-2Rc\),

\[
(\mathbf g-\mathbf g')^2=y^2+y'^2-2R^2c=G+RQ,\qquad G=y^2+y'^2-R(y+y').
\]

The angular weight is \(R\,dc/Q\), whose integral is \(\Lambda_+\). The integral of \(R(G+RQ)/Q\) is then \(G\Lambda_++2R^2\), and

\[
(\mathbf g,C\mathbf g)=2\alpha\omega N\int_0^\infty e^{-y/t}\Big[y(y+1)+\tfrac12G\Lambda_+\Big]dy .
\]

**Q.** Expand it, please.

**A.** Put \(M=y+\tfrac12\). Then \(y^2+y'^2=2M^2+\tfrac12\) and \(R=\sqrt{M^2-1/4}\simeq M-1/(8M)\), so \(2MR\simeq2M^2-\tfrac14\) and \(G\to\tfrac34\). Also \(N=t-\tfrac12+1/(12t)+\dots\), so

\[
N\int e^{-y/t}(y^2+y)dy=N(2t^3+t^2)=2t^4-\tfrac13t^2+\dots
\]

The terms in \(t^3\) cancel. The logarithmic part is

\[
\tfrac38N\int e^{-y/t}\ln(4y)\,dy\simeq\tfrac38t^2(\ln4t-\gamma),
\]

where \(\gamma\) is Euler's constant, from \(\int_0^\infty e^{-x}\ln x\,dx=-\gamma\). Dividing both by \(2t^4\),

\[
\frac{\mu}{\mu_\infty}\simeq1-\frac1{t^2}\Big[\frac3{16}(\ln4t-\gamma)-\frac16\Big].
\]

**Q.** That expands a lower bound. Why should the true mobility have the same coefficient?

**A.** The bound misses the true value by an amount quadratic in the error of the trial function. For thermal carriers the squared relative error is of order \((\ln t/t^2)^2\). Near \(E\sim\hbar\omega\) it is of order one, but with weight \(t^{-3}\). Both are smaller than \(t^{-2}\ln t\). This is a scaling estimate, so the coefficient was also tested on the solved equation. At \(t=80\), \((1-\mu/\mu_\infty)t^2\) is 0.799, and the formula gives 0.807. The formula is asymptotic and needs large \(t\): at \(t=5\) it gives a correction of 1.1%, while the solved equation gives 0.8%.

A second test avoids the difference equation. Random flights without a field, drawn from the same scattering rates, give the mobility through the velocity autocorrelation and the Einstein relation. At \(t=5\), in units of \(e/(m\alpha\omega)\), they give \(0.3341\pm0.0014\), against 0.3337 from the Boltzmann equation. The lower bound is 0.3325 and the limiting formula gives 0.3364. The statistical error is about half the difference between the limit and the solution, so this test checks the solved mobility but is too coarse to test the coefficient.

**Q.** Show me a case with units.

**A.** Take a model semiconductor with \(m=0.1\) electron masses, \(\hbar\omega=10\) meV, \(\epsilon_\infty=10\) and \(\epsilon_s=12\). Then \(1/\epsilon_p=1/10-1/12=1/60\), \(\alpha=0.194\) and \(e/(m\alpha\omega)=5955\ \mathrm{cm^2/(V\,s)}\). At 600 K, \(t=5.17\) and \(\sqrt t=2.274\). With \(\omega=1.519\times10^{13}\ \mathrm{s^{-1}}\),

\[
\tau_T=\frac{1}{2(0.1944)(1.519\times10^{13}\,\mathrm{s^{-1}})(2.274)}=74\ \mathrm{fs},
\]

\[
\mu_\infty=\frac{0.7523\times5955}{2.274}\ \mathrm{cm^2/(V\,s)}=1970\ \mathrm{cm^2/(V\,s)} .
\]

In the same unit, the limit and the full solution compare as follows:

- 300 K: 2786 and 2772
- 600 K: 1970 and 1954
- 1200 K: 1393 and 1388

From 600 to 1200 K the limit falls by a factor \(\sqrt2=1.414\), and the solution by a factor 1.408. Halving \(\hbar\omega\) at 1200 K, with everything else fixed, changes the solution only from 1388 to 1391, as the cancellation of \(\omega\) requires.

**Q.** The relative error is smaller at 300 K than at 600 K. Does the limit work better when it is colder?

**A.** No. The ratio \(\mu/\mu_\infty\) is 1.009 at \(t=2\) and 0.992 at \(t=5\), so it crosses one in between. At 300 K, \(t=2.59\) lies near that crossing. The temperature exponent shows the trend over a wider range: it is \(-1.10\) at \(t=1\), \(-0.58\) at \(t=2\), \(-0.49\) at \(t=5\) and \(-0.498\) at \(t=20\). It too passes through its limiting value \(-\tfrac12\) between \(t=2\) and \(t=5\), at the minimum of \(\mu/\mu_\infty\), so agreement of either quantity at a single temperature does not show that the limit has been reached.

The opposite limit, \(t\ll1\), shows what is lost. Nearly all carriers then lie far below \(\hbar\omega\). A carrier of energy \(y\ll1\) absorbs at a rate of about \(2N\alpha\omega\); once at \(y+1\), it emits at a rate of about \(2\alpha\omega\sqrt y\). Thermal carriers have \(y\sim t\), while \(N\) is exponentially small, so \(N\ll\sqrt y\ll1\) and emission follows almost at once. In this range the emission kernel \(A_-\) at energy \(y+1\) is much smaller than \(\Lambda_-\), so almost no memory of direction survives the pair of events. Carriers with \(\sqrt y\lesssim N\) are an exception: they emit slowly, and \(\tau\) tends to the larger \(\tau(0)\) found above, but their weight in the mobility is negligible. For the rest the return term drops out, \(\tau\simeq1/(2N\alpha\omega)\), and

\[
\mu\to\frac{e}{2m\alpha\omega}\big(e^{\hbar\omega/kT}-1\big).
\]

At \(t=0.25\) this is 26.8 in units of \(e/(m\alpha\omega)\). The solution is \(20.0\times0.7523/\sqrt{0.25}=30.1\), so the leading low-temperature formula is 11% too small there. The approach is slow and not monotonic. The next terms of \(\Lambda_+\) and of the return kernels multiply \(\tau\) by \(1+y/6+4y/9\), and the average of \(y\) with weight \(x^{3/2}e^{-x}\) is \(5t/2\), so the relative correction is \(55t/36\) as \(t\to0\). At \(t=0.25\) it is partly offset by carriers above \(\hbar\omega\), whose \(\tau\) is short, and the error is larger at somewhat lower \(t\). The power law has given way to an exponential.

**Q.** Is the golden rule itself safe in your example?

**A.** Only moderately. From \(\tau_T\),

\[
\frac{\hbar}{\tau_TkT}=\frac{2\alpha}{\sqrt t},
\]

which is 0.24 at 300 K and 0.12 at 1200 K. The total rate is larger by a factor of about \(\ln4t\). At 1200 K, \(t=10.3\) and \(\ln4t=3.7\), so \(\hbar\Gamma/kT\) is about 0.45, and \(\hbar\Gamma\) is several times \(\hbar\omega\). Single phonon energies are then not resolved. How much this changes the mobility cannot be decided within the Boltzmann model used here. The differences of less than 1% above measure the quasi-elastic approximation within the Boltzmann model; they are not the accuracy of a prediction for a material.

The model also leaves out screening, degeneracy, band non-parabolicity and other scattering. At 1200 K \(kT\) is about 103 meV, so a real band may well depart from a parabola over the energies that matter. Any of these can change the exponent even where \(kT\gg\hbar\omega\) holds. That condition is itself demanding: 10 meV is a soft phonon, and in many common polar semiconductors the longitudinal optical energy is several tens of meV. In GaAs, with about 36 meV, \(t\) is below 1 at room temperature, where the exponent is steeper than \(-1\) and the \(T^{-1/2}\) law does not apply. The full set of values is in the numerical output below.

## Computed values

```
mass = 0.10 electron masses
phonon energy = 10.0 meV
eps_inf = 10.0, eps_static = 12.0, eps_p = 60.00
omega = 1.5193e+13 rad/s
phonon temperature hbar omega/k = 116.05 K
Froehlich alpha = 0.1944
e/(m alpha omega) = 5954.9 cm^2/(V s)
T = 300 K: kT/hw = 2.585, N = 2.117
  tau(E=kT), limit = 105.29 fs
  hbar/(tau kT) = 0.2418
  mu limit = 2786.1 cm^2/(V s)
  mu Boltzmann = 2771.8 cm^2/(V s)
T = 600 K: kT/hw = 5.170, N = 4.687
  tau(E=kT), limit = 74.45 fs
  hbar/(tau kT) = 0.1710
  mu limit = 1970.1 cm^2/(V s)
  mu Boltzmann = 1954.4 cm^2/(V s)
T = 1200 K: kT/hw = 10.341, N = 9.849
  tau(E=kT), limit = 52.64 fs
  hbar/(tau kT) = 0.1209
  mu limit = 1393.0 cm^2/(V s)
  mu Boltzmann = 1388.1 cm^2/(V s)
mu Boltzmann, 1200 K, hw halved = 1391.3 cm^2/(V s)
kT/hw | mu Boltzmann / mu limit | d ln mu / d ln T
 0.25 | 20.00183 | -4.2984
 0.50 | 2.84100 | -2.4404
 1.00 | 1.22633 | -1.1014
 2.00 | 1.00871 | -0.5849
 5.00 | 0.99182 | -0.4935
10.00 | 0.99631 | -0.4949
20.00 | 0.99870 | -0.4979
At kT/hw = 20:
  d ln tau / d ln E near E = kT: 0.4979
  E/hw = 0.1: tau Boltzmann / tau limit = 7.1239
  E/hw = 1.0: tau Boltzmann / tau limit = 2.4468
  E/hw = 5.0: tau Boltzmann / tau limit = 1.0298
  E/hw = 20.0: tau Boltzmann / tau limit = 0.9982
  E/hw = 60.0: tau Boltzmann / tau limit = 0.9983
  alpha omega tau at E -> 0: 0.06641
  total rate / momentum rate at E = kT: 4.381
  ln(4E/hw) there: 4.382
Random flights, kT/hw = 5, mu in e/(m alpha omega):
  flights 0.3341 +- 0.0014, Boltzmann 0.3337
  lower bound 0.3325, limit 0.3364
(1 - mu/mu limit) (kT/hw)^2 at kT/hw = 80:
  Boltzmann 0.7991, formula 0.8067
```
